# Gradients of the Embedded Pair Expansion with Geometry-Dependent Charges: verification in Python

```python
"""
Embedded pair expansion of a cyclic HF trimer, RHF/6-31G, atomic units.

  E(x,q) = sum_{I<J} E_IJ - sum_I E_I        (three fragments)
E_S: energy of subset S in the field of point charges on all other atoms,
without charge-charge energy. Molecule I carries +q_I on H and -q_I on F.
Charges obey q = Q(x,q), Q_I = dipole_I . b_I / |b_I|^2, b_I = R_H - R_F.

Result under test:
  dE/dx = (dE/dx at fixed q) + lambda . (dQ/dx at fixed q),
  (1 - K)^T lambda = Phi,  K = dQ/dq,  Phi = dE/dq,
and forces without the second term do the work  loop integral of Phi . dq
on a closed path, while frozen charges give zero work.
"""
import numpy as np
from scipy import constants
from pyscf import gto, ao2mo
from pyscf.scf import hf

ANGSTROM = 1e-10 / constants.physical_constants['Bohr radius'][0]
HARTREE_J = constants.physical_constants['Hartree energy'][0]
NUCLEAR = np.array([9.0, 1.0] * 3)           # atom order F H F H F H
COEFFICIENT = {(0,): -1, (1,): -1, (2,): -1, (0, 1): 1, (0, 2): 1, (1, 2): 1}

# ---------------------------------------------------------------- geometry
FF_DISTANCE, HF_LENGTH, TILT_DEG = 2.60, 0.93, 20.0
STRETCH_AMPLITUDE, SHIFT_AMPLITUDE = 0.08, 0.20


def ring_geometry():
    angle = 2 * np.pi * np.arange(3) / 3
    fluorine = FF_DISTANCE / np.sqrt(3) * np.stack(
        [np.cos(angle), np.sin(angle), 0 * angle], axis=1)
    c, s = np.cos(np.radians(TILT_DEG)), np.sin(np.radians(TILT_DEG))
    outward = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    xyz = np.zeros((6, 3))
    for i in range(3):
        to_next = (fluorine[(i + 1) % 3] - fluorine[i]) / FF_DISTANCE
        xyz[2 * i] = fluorine[i]
        xyz[2 * i + 1] = fluorine[i] + HF_LENGTH * outward @ to_next
    return xyz * ANGSTROM


RING = ring_geometry()
STRETCH = np.zeros((6, 3))                   # moves H of molecule 1
STRETCH[1] = (RING[1] - RING[0]) / np.linalg.norm(RING[1] - RING[0])
SHIFT = np.zeros((6, 3))                     # moves molecule 3 rigidly
SHIFT[4:6] = (RING[4] - RING[2]) / np.linalg.norm(RING[4] - RING[2])


def atoms_of(subset):
    return [a for i in subset for a in (2 * i, 2 * i + 1)]


MOLECULE, GUESS = {}, {}
for subset in list(COEFFICIENT) + [(0, 1, 2)]:
    MOLECULE[subset] = gto.M(
        atom=[('FH'[a % 2], tuple(RING[a])) for a in atoms_of(subset)],
        basis='6-31g', unit='Bohr', verbose=0)
    GUESS[subset] = np.array(hf.init_guess_by_minao(MOLECULE[subset]))


# ------------------------------------------------- Hartree-Fock of a subset
def solve_rhf(mol, core, density):
    n, occupied = mol.nao, mol.nelectron // 2
    overlap = mol.intor('int1e_ovlp')
    eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), n)
    two_el = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
    s, u = np.linalg.eigh(overlap)
    x_half = (u / np.sqrt(s)) @ u.T
    focks, errors = [], []
    for cycle in range(80):
        fock = core + (two_el @ density.ravel()).reshape(n, n)
        fds = fock @ density @ overlap
        error = x_half @ (fds - fds.T) @ x_half
        if cycle > 0 and np.abs(error).max() < 1e-10:
            return 0.5 * np.sum(density * (core + fock)), density, fock
        mixed = fock
        if cycle > 0:
            focks, errors = focks[-7:] + [fock], errors[-7:] + [error.ravel()]
            e = np.array(errors)
            size = np.linalg.norm(e, axis=1)
            e = e / size[:, None]
            w = np.linalg.lstsq(e @ e.T, size[-1] / size, rcond=1e-12)[0] / size
            mixed = np.tensordot(w / w.sum(), np.array(focks), axes=1)
        orbitals = x_half @ np.linalg.eigh(x_half @ mixed @ x_half)[1]
        density = 2 * orbitals[:, :occupied] @ orbitals[:, :occupied].T
    raise RuntimeError('SCF not converged')


def subset_state(subset, x, q):
    """Energy, density and outside potentials of an embedded subset."""
    mol, inside = MOLECULE[subset], atoms_of(subset)
    mol.set_geom_(x[inside], unit='Bohr')
    source = np.stack([-q, q], axis=1).ravel()
    source[inside] = NUCLEAR[inside]
    core, inverse_r = mol.intor('int1e_kin'), []
    for c in range(6):
        with mol.with_rinv_origin(x[c]):
            inverse_r.append(mol.intor('int1e_rinv'))
        core = core - source[c] * inverse_r[c]
    energy, density, fock = solve_rhf(mol, core, GUESS[subset])
    GUESS[subset] = density
    potential = np.zeros(6)
    for c in range(6):
        for a in inside:
            if c not in inside:
                term = NUCLEAR[a] / np.linalg.norm(x[a] - x[c])
                potential[c] += term
                energy += source[c] * term
            elif a < c:
                energy += NUCLEAR[a] * NUCLEAR[c] / np.linalg.norm(x[a] - x[c])
        if c not in inside:
            potential[c] -= np.sum(density * inverse_r[c])
    return dict(energy=energy, density=density, fock=fock,
                potential=potential, source=source)


def subset_gradient(subset, x, state):
    """Analytic gradient on all six atoms with the charge values fixed."""
    mol, inside = MOLECULE[subset], atoms_of(subset)
    mol.set_geom_(x[inside], unit='Bohr')
    d, n, source = state['density'], mol.nao, state['source']
    weighted = 0.5 * d @ state['fock'] @ d
    ip = mol.intor('int2e_ip1').reshape(3, n, n, n, n)
    coulomb = (ip.reshape(-1, n * n) @ d.ravel()).reshape(3, n, n)
    exchange = np.einsum('xijkl,jl->xik', ip, d)
    basis = -2 * np.einsum('xij,ij->xi', mol.intor('int1e_ipkin')
                           + coulomb - 0.5 * exchange, d)
    basis += 2 * np.einsum('xij,ij->xi', mol.intor('int1e_ipovlp'), weighted)
    gradient = np.zeros((6, 3))
    for c in range(6):
        with mol.with_rinv_origin(x[c]):
            pull = 2 * source[c] * np.einsum(
                'xij,ij->xi', mol.intor('int1e_iprinv'), d)
        basis += pull
        gradient[c] -= pull.sum(axis=1)
        for a in inside:
            if c not in inside or a < c:
                r = x[a] - x[c]
                term = -NUCLEAR[a] * source[c] * r / np.linalg.norm(r) ** 3
                gradient[a] += term
                gradient[c] -= term
    for a, (start, stop) in zip(inside, mol.aoslice_by_atom()[:, 2:]):
        gradient[a] += basis[:, start:stop].sum(axis=1)
    return gradient


# ------------------------------------------------ expansion and its charges
def expansion(x, q, with_gradient=False):
    energy, phi, gradient = 0.0, np.zeros(3), np.zeros((6, 3))
    for subset, c in COEFFICIENT.items():
        state = subset_state(subset, x, q)
        energy += c * state['energy']
        phi += c * (state['potential'][1::2] - state['potential'][0::2])
        if with_gradient:
            gradient += c * subset_gradient(subset, x, state)
    return energy, phi, gradient


def charge_map(x, q):
    result = np.zeros(3)
    for i in range(3):
        density = subset_state((i,), x, q)['density']
        dipole = NUCLEAR[2 * i:2 * i + 2] @ x[2 * i:2 * i + 2] - np.einsum(
            'xij,ij->x', MOLECULE[(i,)].intor('int1e_r'), density)
        bond = x[2 * i + 1] - x[2 * i]
        result[i] = dipole @ bond / (bond @ bond)
    return result


def solve_charges(x, q, accelerator):
    for _ in range(60):
        residual = charge_map(x, q) - q
        q = q + accelerator @ residual
        if np.abs(residual).max() < 1e-9:
            return q
    raise RuntimeError('charges not converged')


# ---------------------------------------- gradient at a stretched geometry
x0 = RING + STRETCH_AMPLITUDE * ANGSTROM * STRETCH
q_isolated = charge_map(x0, np.zeros(3))
q0 = solve_charges(x0, q_isolated, np.eye(3))
energy0, phi0, fixed = expansion(x0, q0, True)
plain_pair = expansion(x0, np.zeros(3))[0]
full_energy = subset_state((0, 1, 2), x0, np.zeros(3))['energy']

step = 0.002
K = np.array([(charge_map(x0, q0 + step * e) - charge_map(x0, q0 - step * e))
              / (2 * step) for e in np.eye(3)]).T
dQdx = np.zeros((3, 6, 3))
for a in range(6):
    for k in range(3):
        move = np.zeros((6, 3))
        move[a, k] = step
        dQdx[:, a, k] = (charge_map(x0 + move, q0)
                         - charge_map(x0 - move, q0)) / (2 * step)
accelerator = np.linalg.inv(np.eye(3) - K)
lam = np.linalg.solve((np.eye(3) - K).T, phi0)
response = np.tensordot(lam, dQdx, axes=1)
uncoupled = np.tensordot(phi0, dQdx, axes=1)

# potentials against differences of the energy in the charges
dq_step = 1e-3
phi_numeric = np.array([(expansion(x0, q0 + dq_step * e)[0]
                         - expansion(x0, q0 - dq_step * e)[0]) / (2 * dq_step)
                        for e in np.eye(3)])
phi_error = np.abs(phi_numeric - phi0).max()
assert phi_error < 2e-7, phi_error

# complete gradient against differences with re-solved charges
rng = np.random.default_rng(7)
directions = {'stretch of molecule 1': STRETCH, 'shift of molecule 3': SHIFT}
for label in ('random direction A', 'random direction B'):
    v = rng.normal(size=(6, 3))
    directions[label] = v / np.linalg.norm(v)
h, rows = 0.01, []
for label, v in directions.items():
    slope, q_slope = 0.0, np.zeros(3)
    for m, weight in ((-2, 1), (-1, -8), (1, 8), (2, -1)):
        xm = x0 + m * h * v
        qm = solve_charges(xm, q0, accelerator)
        slope += weight * expansion(xm, qm)[0] / (12 * h)
        q_slope += weight * qm / (12 * h)
    q_formula = accelerator @ np.tensordot(dQdx, v, axes=2)
    assert np.abs(q_formula - q_slope).max() < 3e-6, (label, q_formula, q_slope)
    rows.append((label, slope, np.sum(fixed * v), np.sum(response * v)))
complete_error = max(abs(r[1] - r[2] - r[3]) for r in rows)
omission_error = max(abs(r[1] - r[2]) for r in rows)
assert complete_error < 2e-7, rows
assert omission_error > 10 * 2e-7, rows

net_force = np.abs(fixed.sum(axis=0)).max()
net_torque = np.abs(np.cross(x0, fixed).sum(axis=0)).max()
assert net_force < 1e-7 and net_torque < 1e-7, (net_force, net_torque)


# ------------------------------------------------------- closed-path work
def closed_path(scale, points, frozen=None, forces=True):
    """Work of fixed-charge forces and loop integral of Phi . dq."""
    power, potentials, charges, q = [], [], [], q0
    for t in 2 * np.pi * np.arange(points) / points:
        a = scale * STRETCH_AMPLITUDE * ANGSTROM
        b = scale * SHIFT_AMPLITUDE * ANGSTROM
        x = RING + a * np.cos(t) * STRETCH + b * np.sin(t) * SHIFT
        velocity = -a * np.sin(t) * STRETCH + b * np.cos(t) * SHIFT
        q = solve_charges(x, q, accelerator) if frozen is None else frozen
        _, phi, gradient = expansion(x, q, forces)
        power.append(-np.sum(gradient * velocity))
        potentials.append(phi)
        charges.append(q)
    charges = np.array(charges)
    order = np.fft.fftfreq(points, 1 / points)[:, None]
    rate = np.fft.ifft(1j * order * np.fft.fft(charges, axis=0), axis=0).real
    integral = 2 * np.pi * np.mean(np.sum(np.array(potentials) * rate, axis=1))
    return 2 * np.pi * np.mean(power), integral, charges


POINTS = 11
work, phi_dq, path_charges = closed_path(1.0, POINTS)
work_frozen = closed_path(1.0, POINTS, frozen=q0)[0]
half_phi_dq = closed_path(0.5, 7, forces=False)[1]
assert abs(work - phi_dq) < 5e-9, (work, phi_dq)
assert abs(work_frozen) < 5e-9, work_frozen
assert abs(work) > 20 * 5e-9, work

# ------------------------------------------------------------------ output
print('Level: RHF/6-31G; fragments: 3 HF molecules')
print(f'F-F distance {FF_DISTANCE:.2f} A, H-F length {HF_LENGTH:.2f} A, '
      f'outward tilt {TILT_DEG:.0f} deg')
print(f'H1...F2 contact in the symmetric ring: '
      f'{np.linalg.norm(RING[1] - RING[2]) / ANGSTROM:.4f} A')
print(f'Gradient geometry: bond of molecule 1 stretched by '
      f'{STRETCH_AMPLITUDE:.2f} A')
print('Charges without embedding (e):', np.round(q_isolated, 5))
print('Self-consistent charges q (e):', np.round(q0, 5))
for i in range(3):
    print(f'K row {i + 1} (dimensionless):', np.round(K[i], 5))
print('Phi (mEh/e):', np.round(1e3 * phi0, 4))
print('lambda (mEh/e):', np.round(1e3 * lam, 4))
print(f'Largest error of Phi against differences: {1e3 * phi_error:.1e} mEh/e')
print(f'Supermolecule energy: {full_energy:.8f} Eh')
print(f'Embedded pair expansion energy: {energy0:.8f} Eh')
print(f'Embedded pair expansion minus supermolecule: '
      f'{1e3 * (energy0 - full_energy):.4f} mEh')
print(f'Unembedded pair expansion minus supermolecule: '
      f'{1e3 * (plain_pair - full_energy):.4f} mEh')
print('Directional derivatives (uEh/a0): difference | fixed q | response')
for label, slope, part, extra in rows:
    print(f'  {label}: {1e6 * slope:.3f} | {1e6 * part:.3f} | '
          f'{1e6 * extra:.3f}')
print(f'Largest error, complete gradient: {1e6 * complete_error:.4f} uEh/a0')
print(f'Largest error, response omitted: {1e6 * omission_error:.3f} uEh/a0')
print(f'Norm of fixed-charge gradient: '
      f'{1e6 * np.linalg.norm(fixed):.1f} uEh/a0')
print(f'Norm of response gradient: {1e6 * np.linalg.norm(response):.3f} uEh/a0')
print(f'Largest response component: {1e6 * np.abs(response).max():.3f} uEh/a0')
print(f'Norm of response error if K is set to zero: '
      f'{1e6 * np.linalg.norm(response - uncoupled):.3f} uEh/a0')
print(f'Largest net force component, fixed-charge gradient: {1e6 * net_force:.1e} uEh/a0')
print(f'Largest net torque component, fixed-charge gradient: {1e6 * net_torque:.1e} uEh')
print(f'Path: stretch amplitude {STRETCH_AMPLITUDE:.2f} A, shift amplitude '
      f'{SHIFT_AMPLITUDE:.2f} A, {POINTS} points')
print('Range of each charge on the path (e):',
      np.round(np.ptp(path_charges, axis=0), 5))
print(f'Work of fixed-charge forces per loop: {1e6 * work:.4f} uEh')
print(f'Loop integral of Phi.dq: {1e6 * phi_dq:.4f} uEh')
print(f'Work left with the response included: {1e6 * (work - phi_dq):.1e} uEh')
print(f'Work with frozen charges: {1e6 * work_frozen:.1e} uEh')
print(f'Work per loop: {work * HARTREE_J * constants.N_A:.4f} J/mol')
print(f'Work per loop divided by Boltzmann constant: '
      f'{work * HARTREE_J / constants.k:.4f} K')
print(f'Loop integral of Phi.dq, half-size path: {1e6 * half_phi_dq:.4f} uEh')
print(f'Ratio full-size to half-size: {phi_dq / half_phi_dq:.4f}')
print('ALL CHECKS PASSED')
```

It prints:

```
Level: RHF/6-31G; fragments: 3 HF molecules
F-F distance 2.60 A, H-F length 0.93 A, outward tilt 20 deg
H1...F2 contact in the symmetric ring: 1.7551 A
Gradient geometry: bond of molecule 1 stretched by 0.08 A
Charges without embedding (e): [0.49873 0.51795 0.51795]
Self-consistent charges q (e): [0.55295 0.56502 0.56373]
K row 1 (dimensionless): [-0.       0.0478   0.04166]
K row 2 (dimensionless): [0.0409  0.      0.03785]
K row 3 (dimensionless): [0.04218 0.0345  0.     ]
Phi (mEh/e): [-2.4073 -2.2415 -2.8384]
lambda (mEh/e): [-2.6367 -2.4724 -3.0418]
Largest error of Phi against differences: 7.2e-08 mEh/e
Supermolecule energy: -299.97970641 Eh
Embedded pair expansion energy: -299.97953844 Eh
Embedded pair expansion minus supermolecule: 0.1680 mEh
Unembedded pair expansion minus supermolecule: 5.9947 mEh
Directional derivatives (uEh/a0): difference | fixed q | response
  stretch of molecule 1: 58217.967 | 58197.707 | 20.255
  shift of molecule 3: -3187.911 | -3298.686 | 110.774
  random direction A: -3731.665 | -3881.929 | 150.264
  random direction B: -12275.090 | -12279.275 | 4.185
Largest error, complete gradient: 0.0056 uEh/a0
Largest error, response omitted: 150.264 uEh/a0
Norm of fixed-charge gradient: 89204.6 uEh/a0
Norm of response gradient: 607.649 uEh/a0
Largest response component: 297.461 uEh/a0
Norm of response error if K is set to zero: 49.222 uEh/a0
Largest net force component, fixed-charge gradient: 5.1e-09 uEh/a0
Largest net torque component, fixed-charge gradient: 1.7e-05 uEh
Path: stretch amplitude 0.08 A, shift amplitude 0.20 A, 11 points
Range of each charge on the path (e): [0.02023 0.01607 0.01541]
Work of fixed-charge forces per loop: 21.7849 uEh
Loop integral of Phi.dq: 21.7850 uEh
Work left with the response included: -3.7e-05 uEh
Work with frozen charges: -3.6e-05 uEh
Work per loop: 57.1964 J/mol
Work per loop divided by Boltzmann constant: 6.8791 K
Loop integral of Phi.dq, half-size path: 5.5419 uEh
Ratio full-size to half-size: 3.9309
ALL CHECKS PASSED
```
